Anisotropic donor states in a Gaussian basis with a central-cell well

**One Gaussian on an isotropic donor**

Take an electron of mass m bound to a donor in a medium of dielectric constant ε. In atomic units (ħ = e = electron mass = 1)

H = −∇²/(2m) − 1/(εr).

The function exp(−κr) solves this problem. Since ∇²exp(−κr) = (κ² − 2κ/r)exp(−κr), the 1/r terms cancel if κ = m/ε, and the rest gives

E = −κ²/(2m) = −m/(2ε²),  |ψ(0)|² = κ³/π = m³/(πε³).

Now try a single Gaussian exp(−αr²). Its mean kinetic energy is 3α/(2m) and its mean inverse radius is 2√(2α/π); both follow from the integrals below with equal exponents. Hence

E(α) = 3α/(2m) − (2/ε)√(2α/π).

With s = √α this is a parabola in s. Its minimum lies at s = (2m/3ε)√(2/π), where

E = −4m/(3πε²).

The ratio to the true energy is 8/(3π) = 0.849. The density at the nucleus is (2α/π)^(3/2) = 64m³/(27π³ε³), which is 64/(27π²) = 0.240 of the true value. The energy is 15% too small in magnitude, the contact density 76% too small. A Gaussian has the wrong shape: it is flat at r = 0, where the true function has a cusp, and it falls off too fast at large r. Adding Gaussians reduces both faults, but the energy converges faster than the contact density.

**The model**

One conduction-band valley has transverse mass m_t and longitudinal mass m_l along z. The Hamiltonian is

H = −(∂x² + ∂y²)/(2m_t) − ∂z²/(2m_l) − 1/(εr) − U0 exp(−r²/b²),

with energies measured from the valley minimum. The last term is a central-cell correction: a model for the stronger attraction near the impurity, where the medium no longer screens as it does at long range. Effective-mass theory is not justified on that scale, so U0 and b are parameters to be fitted, not predictions. Coupling between valleys, the Bloch factor and nonparabolicity are left out.

The ground state is even in z and axially symmetric, so the basis is

g_i = exp(−α_i ρ² − β_i z²),  β_i = s α_i,  ρ² = x² + y².

The α values are 2^k/b² with k = k_min … K, and each is combined with a few shapes s. The largest α is called A.

**Matrix elements**

For a pair of functions put p = α_i + α_j and q = β_i + β_j. The transverse integral of exp(−pρ²) is π/p and the longitudinal one is √(π/q), so

S = π^(3/2)/(p√q).

The mean square of a coordinate under exp(−px²) is 1/(2p); thus ⟨x²⟩ = S/(2p) and ⟨z²⟩ = S/(2q).

Integration by parts turns −½g_i ∂x²g_j into ½(∂x g_i)(∂x g_j) = 2α_iα_j x² g_i g_j, whose integral is α_iα_j S/p. There are two transverse axes and one longitudinal axis:

T = S[2α_iα_j/(m_t p) + β_iβ_j/(m_l q)].

For the Coulomb term use 1/r = (2/√π)∫₀^∞ exp(−u²r²) du. The space integral is an overlap with p and q each raised by u², so

⟨1/r⟩ = 2π ∫₀^∞ du / [(p + u²)√(q + u²)].

Substitute u = √q t/√(1−t²). Then q + u² = q/(1−t²) and du = √q (1−t²)^(−3/2) dt, so du/√(q+u²) = dt/(1−t²). Also p + u² = [p + (q−p)t²]/(1−t²). The factors 1−t² cancel:

⟨1/r⟩ = 2π ∫₀¹ dt/[p + (q−p)t²].

With x = (q−p)/p this equals (2π/p) arctan(√x)/√x for x > 0, (2π/p) artanh(√|x|)/√|x| for x < 0, and 2π/p for x = 0. Since q > 0, x stays above −1 and the second form is finite.

The well raises both exponents by κ_b = 1/b²:

⟨exp(−r²/b²)⟩ = π^(3/2)/[(p + κ_b)√(q + κ_b)].

All these formulas were tested against direct quadrature for q > p, q < p and q = p; the worst relative deviation was 7 × 10⁻¹⁵.

**Finding the lowest state**

Divide each function by √S_ii. The coefficients c obey Hc = ESc. For any vector v, v·(H−σS)v is positive if σ lies below the lowest Rayleigh quotient, and some v makes it zero or negative otherwise. A Cholesky factorization of H − σS therefore succeeds if and only if σ < E, apart from round-off.

A starting value below E is

σ₀ = −max(m_t, m_l)/(2ε²) − U0.

Replacing both masses by the larger one lowers the kinetic energy and leaves a hydrogen problem, and the well is nowhere deeper than U0. Bisection between σ₀ and 0 moves σ up towards E. Inverse iteration then damps the first excited component by (E−σ)/(E₁−σ) per step.

    build exponents a[i], b[i] in extended precision
    build S, T, C = <1/r>, W = <exp(-r^2/b^2)>
    normalize all matrices by 1/sqrt(S_ii S_jj)
    H = T - C/eps - U0*W
    low = -max(mt,ml)/(2 eps^2) - U0;  high = 0
    L = cholesky(H - low*S)
    repeat 8 times:
        mid = (low+high)/2
        if cholesky(H - mid*S) succeeds: low = mid; keep L
        else: high = mid
    c = vector of ones
    repeat 30 times:
        solve L L^T c_new = S c
        c = c_new / sqrt(c_new.S.c_new)
    E = c.H.c
    density at nucleus = (sum_i c_i/sqrt(S_ii))^2

With 30 exponents and 5 shapes, N = 150. One Cholesky factorization takes about N³/3 ≈ 1.1 × 10⁶ operations, and there are at most nine. An inverse-iteration step has two triangular solves (N² each) and two products with S (2N² each), about 6N² ≈ 1.4 × 10⁵ in all, so thirty of them cost less than four factorizations.

**Choosing exponents and shapes**

The isotropic solution is itself an integral over Gaussians:

exp(−κr) = (κ/2√π) ∫₀^∞ dα α^(−3/2) exp(−κ²/(4α) − αr²).

A geometric progression samples this integral at equal steps of ln α, which suggests that the error should fall fast as the steps shrink. In the numerical output, where each exponent is combined with five shapes, the relative energy error in the hydrogen limit is 2.9 × 10⁻⁵ for ratio 3 and 3.9 × 10⁻⁹ for ratio 2. Adding tighter functions does not remove an error that comes from the ratio.

The integral also sets the wide end. Functions with κ²/(4α) ≫ 1 carry negligible weight. For m = 0.3 and ε = 10, 1/κ = 17.64 Å. With b = 2 Å and k_min = −13 the smallest α is 0.25/8192 = 3.05 × 10⁻⁵ Å⁻², so κ²/(4α) = 26. A more weakly bound state has a smaller κ and needs a smaller k_min.

The price of small steps is near linear dependence: neighbouring functions overlap strongly, and round-off is amplified. The scheme uses a format longer than double precision as a safeguard; for the donor without a well, double precision gives the same energy to 10⁻⁷ eV. A useful alarm follows from the min-max principle: an added exponent can never raise E. This was tested over all the cutoffs used, down to decreases of order 10⁻¹⁰ eV.

**The anisotropic donor without a well**

Take round parameters m_t = 0.3, m_l = 1.5, ε = 10. Two hydrogen problems bracket the energy. Making both masses 0.3 raises the kinetic energy and gives −0.0408 eV; making both 1.5 lowers it and gives five times as much, −0.204 eV.

A better upper bound comes from spherical trial functions. For these the three mean squared momenta are equal, so the mass enters through

1/m̄ = (2/m_t + 1/m_l)/3 = (6.667 + 0.667)/3 = 2.444,  m̄ = 0.409.

The best spherical function gives −0.0408 × 0.409/0.3 = −0.0557 eV. As m_l → m_t, m̄ → m_t and the hydrogen limit returns. The full basis gives

E = −0.06458 eV (−0.002373 hartree).

The remaining 0.009 eV comes from letting the state flatten: the rms extent is 13.3 Å along x but 7.2 Å along z, the heavy direction. One fixed shape, s = 2, gives −0.06295 eV. Shapes 1, 2, 4 and the set 1/2, 1, 2, 4, 8 agree to the printed 10⁻⁷ eV.

A check on the pure Coulomb state is the virial relation. Shrinking all lengths by λ changes the energy to λ²⟨T⟩ + λ⟨V⟩. This is stationary at λ = 1, so 2⟨T⟩ + ⟨V⟩ = 0 and E = −⟨T⟩. It holds here to the printed seven decimals. With the well it no longer applies, because b sets a fixed length.

**A check without Gaussians**

Let γ = m_t/m_l and z = √γ z′. Then ∂z²/m_l = ∂z′²/(γm_l) = ∂z′²/m_t, so the kinetic energy is isotropic. The anisotropy moves into the potential through

r = r′G(μ),  G(μ) = √(1 − μ² + γμ²),  μ = z′/r′.

Expand the state in even Legendre channels l with radial functions u_l(r′)/r′:

−u_l″/(2m_t) + l(l+1)u_l/(2m_t r′²) + Σ_l′ V_ll′(r′)u_l′ = E u_l.

Here V_ll′ is the angular integral of the potential between normalized Legendre polynomials. Channels up to l = 20, each with 60 Laguerre functions, turn this into a matrix problem. Because d³r = √γ d³r′, normalization requires |ψ(0)|² = |ψ′(0)|²/√γ, with |ψ′(0)|² = u₀′(0)²/(4π).

The two methods give the same energies to the printed 10⁻⁷ eV, with and without the well. Their contact densities differ by 0.03% without the well and 0.02% with it.

**What the well does**

Add U0 = 2 eV and b = 2 Å. The energy becomes −0.09285 eV (−0.003412 hartree), a shift of 0.0283 eV. First-order perturbation theory, the mean of the well in the Coulomb state, gives 0.0145 eV, about half. By the variational principle first order cannot exceed the full shift. Here the state contracts, from 13.3 to 9.8 Å along x, and its contact density grows by a factor 4.70, from 2.45 × 10⁻⁴ to 1.15 × 10⁻³ Å⁻³.

Nor may the well be replaced by a delta function of the same volume. That estimate is

U0 π^(3/2) b³ |ψ(0)|² = 2 × 5.568 × 8 × 2.45 × 10⁻⁴ = 0.0218 eV,

half as much again as the true first-order value, because the cusp makes the density fall noticeably within the well.

**Convergence near the nucleus**

Close to the nucleus write ψ = ψ(0)[1 + r′f(μ) + …]. Let Λ be the angular part of the Laplacian, with eigenvalue −l(l+1). Then ∇′²(r′f) = (2 + Λ)f/r′, and cancelling the 1/r′ terms of the Schrödinger equation requires

(2 + Λ)f = −2m_t/(εG(μ)).

For even l, 2 − l(l+1) never vanishes, so f is fixed. In the isotropic case f = −m/ε, the hydrogen cusp. The well is finite at the origin and does not enter this equation; it changes ψ(0) but not f.

Let χ = ψ + δ be the variational state. Since (H−E)ψ = 0, its energy error is

ΔE = ⟨δ|H−E|δ⟩/⟨χ|χ⟩.

A basis that ends at A cannot follow the cusp within a distance d = A^(−1/2). The progression looks the same on every scale apart from its ends, and r′f is linear in length, so the missing part should have the form δ = ψ(0) d F(r/d). Its gradient does not depend on d, and its kinetic energy is proportional to |ψ(0)|²d³. The Coulomb term scales as d⁴ and the well term as d⁵. Therefore, to leading order,

ΔE ∝ |ψ(0)|² A^(−3/2),  relative error of |ψ(0)|² ∝ A^(−1/2).

This is a scaling argument, not a proof. It needs d to be the shortest length in the problem, in particular A ≫ 1/b². The energy errors quoted below are taken relative to the run with K = 16 and the same ratio and shapes.

The measured energy powers are −1.50 without and −1.51 with the well, and the contact-density power with the well is −0.51. The argument also predicts that the two energy errors differ by the ratio of contact densities, since f is common to both. At K = 8 their ratio is 4.69, against 4.70 for the densities.

For coarser bases the shift itself is at stake. With A = 1/(32b²) the basis finds 0.0159 of 0.0283 eV, or 56%; with A = 1/(4b²), 97%; with A = 1/b², 99.9%. These shares hold for the five shapes used, not for A alone: β reaches 8A, so the basis is finer along z than A suggests. With s = 2 alone, the basis with A = 1/(32b²) finds 44% of the same 0.0283 eV. At A = 1/b² the contact density is still 8% too low.

The slow law can be used for extrapolation. From K = 10 to K = 16, A grows 64-fold and the missing density should shrink 8-fold. The rise from 1.1492 to 1.1516 (in 10⁻³ Å⁻³) is then 7/8 of what was missing at K = 10. That was about 0.0027, and the limit is about 1.152, against 1.1518 from the coupled channels.

For an implanted donor qubit the contact hyperfine coupling is proportional to the electron density at the nucleus. With U0 and b fixed and the five shapes used here, an envelope density within 1% of the model's exact value needs K = 6, where the energy error is already 7 × 10⁻⁸ eV. A converged energy is therefore no evidence of a converged contact density.

Nor does a converged density predict the coupling of a real donor. A well with b = 1.5 Å and U0 = 3.84 eV gives the same energy as the one used here, but a contact density of 1.48 × 10⁻³ Å⁻³, 28% higher. One measured energy does not fix both parameters, and the cusp itself lies where effective-mass theory is not justified.

**Where the scheme fails**

- *A singular core potential.* If the well is replaced by a term that behaves as −Z/r at the origin, 1/ε in the equation for f becomes 1/ε + Z. The cusp changes, and the energy errors with and without the correction no longer compare as the contact densities do.
- *A state that shrinks to the size of the well.* The algorithm still returns the lowest energy of H, but an envelope varying on the scale of b is outside effective-mass theory. The example above already meets this limit near the nucleus: only 2.5% of the electron lies within r = b, but along z the density there has fallen to 40% of its central value. Its contact density is therefore a property of the fitted model, not a prediction of effective-mass theory.
- *Several equivalent valleys.* The central cell couples them and splits the ground level. The matrix elements above then serve for each valley, but the coupling between valleys must be added, and a hyperfine constant also needs the Bloch factor at the nucleus.
- *Round-off.* A failed factorization at σ₀ means that the precision is too low for the chosen ratio and shapes. An energy that rises when a function is added can have the same cause, but it can also mean that the inverse iteration has not converged. For a very deep and narrow well, eight bisections may leave σ too far below E for thirty steps to suffice.

Computed results

```
masses m_t, m_l (electron masses): 0.3, 1.5; eps: 10.0
well depth U0: 2.0 eV; well radius b: 2.0 angstrom
well exponent 1/b^2: 0.2500 angstrom^-2
transverse Bohr radius eps/m_t: 17.639 angstrom
exponent ratio: 2.0; lowest k: -13; highest k: 16
shapes beta/alpha: (0.5, 1.0, 2.0, 4.0, 8.0); basis size: 150
worst relative deviation of matrix elements: 6.7e-15
ISOTROPIC LIMIT (m_l = m_t, no well)
  energy, Gaussian basis: -0.04081708 eV
  energy, hydrogen formula: -0.04081708 eV
  relative energy error, exponent ratio 2: 3.86e-09
  relative energy error, exponent ratio 3: 2.89e-05
  contact density, basis: 5.7985e-05 angstrom^-3
  contact density, formula: 5.7998e-05 angstrom^-3
ANISOTROPIC, NO WELL: effect of the set of shapes
  shapes (2.0,): energy -0.0629451 eV
  shapes (1.0, 2.0, 4.0): energy -0.0645797 eV
  shapes (0.5, 1.0, 2.0, 4.0, 8.0): energy -0.0645797 eV
  virial ratio -<T>/E (1 for the exact state): 1.0000000
MAIN RESULTS (Gaussian basis | coupled channels)
  E no well: -0.0645797 | -0.0645797 eV
  E with well: -0.0928526 | -0.0928526 eV
  E no well, with well: -0.00237326, -0.00341227 hartree
  contact no well: 2.4498e-04 | 2.4505e-04 angstrom^-3
  contact with well: 1.1516e-03 | 1.1518e-03 angstrom^-3
  central-cell shift, full: 0.028273 eV
  central-cell shift, first order: 0.014542 eV
  rms x, z no well: 13.269, 7.191 angstrom
  rms x, z with well: 9.769, 5.059 angstrom
CONVERGENCE: K, A (angstrom^-2), energy errors without and with well
  (eV, relative to highest K), shift (eV), contact with well (A^-3)
  -5     0.0078 1.037e-03 1.345e-02 0.015864 2.8617e-04
  -4     0.0156 4.105e-04 7.814e-03 0.020869 4.6254e-04
  -2     0.0625 5.778e-05 1.003e-03 0.027327 8.7795e-04
   0     0.2500 7.598e-06 3.762e-05 0.028243 1.0594e-03
   1     0.5000 2.723e-06 1.313e-05 0.028262 1.0875e-03
   2     1.0000 9.720e-07 4.572e-06 0.028269 1.1067e-03
   4     4.0000 1.228e-07 5.756e-07 0.028272 1.1294e-03
   6    16.0000 1.544e-08 7.232e-08 0.028273 1.1407e-03
   8    64.0000 1.934e-09 9.062e-09 0.028273 1.1463e-03
  10   256.0000 2.417e-10 1.132e-09 0.028273 1.1492e-03
  16 16384.0000 0.000e+00 0.000e+00 0.028273 1.1516e-03
energy-error power of A, no well (K=7 to 8): -1.499
energy-error power of A, with well (K=7 to 8): -1.509
contact-density power of A, with well (K=7 to 9): -0.513
ratio of energy errors with/without well at K=8: 4.685
ratio of contact densities with/without well: 4.701
```
